# Point-split currents in 1+1 dimensions with and without the Wilson line: verification in Python

```python
"""Point-split currents of a massless Dirac field in 1+1 dimensions.

Result under test (hbar = c = 1, charge e, E = -d_x phi - d_t A):
  with the Wilson line:    div j = 0,             div j5 = e E / pi
  without the Wilson line: div j = (e/pi) d_x A,  div j5 = -(e/pi) d_x phi
Here j = (J_R + J_L, J_R - J_L) and j5 = (J_R - J_L, J_R + J_L), where J_R and
J_L are number densities of right and left movers, A is the spatial potential.
The filled sea is evolved orbital by orbital on an antiperiodic ring and the
split products are summed from their definition. Lengths and times are in a
chosen unit l; the ring has length 2 pi l.
"""
import numpy as np
from scipy.special import erfc

charge = 0.8
E_uniform, E_wave = 1.0, 0.6
ring = 2 * np.pi
n_grid = 1024
dx = ring / n_grid
dt = dx                       # massless movers advance one cell per time step
x = dx * np.arange(n_grid)
n_steps = 128
t_obs = n_steps * dt
half_splits = (16, 32)        # half of the separation, in cells
eps = [2 * m * dx for m in half_splits]

# Smooth cutoff deep in the sea: its effect at separation eps is about exp(-16).
width = 8 / eps[0]
q = np.arange(0.5, 8 * width, 1.0)
sea_weight = 0.5 * erfc((q - 4 * width) / width)


def field(pos):
    return E_uniform + E_wave * np.cos(pos)


def potentials(gauge, pos, time):
    """Return phi and A; both gauges describe the same electric field."""
    if gauge == "temporal":
        return np.zeros_like(pos), -field(pos) * time
    return -E_wave * np.sin(pos), -E_uniform * time * np.ones_like(pos)


def translate(psi, cells):
    """psi(x - cells*dx) for orbitals antiperiodic around the ring."""
    out = np.roll(psi, cells, axis=1)
    if cells > 0:
        out[:, :cells] *= -1
    else:
        out[:, cells:] *= -1
    return out


def correlator(psi, m):
    """Sea sum of psi^dagger(x + m dx) psi(x - m dx)."""
    product = np.conj(translate(psi, -m)) * translate(psi, m)
    return sea_weight @ product / ring


nodes, node_weights = np.polynomial.legendre.leggauss(8)


def wilson_line(gauge, time, m):
    h = m * dx
    integral = np.zeros(n_grid)
    for node, weight in zip(nodes, node_weights):
        integral += h * weight * potentials(gauge, x + h * node, time)[1]
    return np.exp(1j * charge * integral)


def initial_sea(chirality):
    # right movers: momenta k < 0 filled; left movers: k > 0 filled
    return np.exp(-1j * chirality * q[:, None] * x[None, :])


def evolve(chirality, gauge):
    """Split densities, indexed [with line?, separation, time, position]."""
    psi = initial_sea(chirality)
    out = np.zeros((2, 2, 3, n_grid))

    def half_kick(time):
        phi, a = potentials(gauge, x, time)
        return np.exp(-0.5j * dt * charge * (phi - chirality * a))

    for step in range(1, n_steps + 2):
        psi *= half_kick((step - 1) * dt)
        psi = translate(psi, chirality)
        psi *= half_kick(step * dt)
        if step >= n_steps - 1:
            slot = step - n_steps + 1
            for i, m in enumerate(half_splits):
                c = correlator(psi, m)
                line = wilson_line(gauge, step * dt, m)
                # exchanging the two points conjugates the product, so the
                # average over both signs of the separation is the real part
                out[0, i, slot] = c.real
                out[1, i, slot] = (line * c).real
    return out


def d_x(values):
    return (np.roll(values, -1, axis=-1) - np.roll(values, 1, axis=-1)) / (2 * dx)


def extrapolate(pair):
    """Remove the error quadratic in the separation."""
    return (4 * pair[0] - pair[1]) / 3


def max_abs(values):
    return float(np.max(np.abs(values)))


# Vacuum correlator against the closed ring formula, both chiralities.
vac = {}
for s in (1, -1):
    c = correlator(initial_sea(s), half_splits[0])
    closed = s * 1j / (2 * ring * np.sin(np.pi * eps[0] / ring))
    assert max_abs(c - closed) < 1e-5
    vac[s] = c[0]

i0 = n_grid // 8              # observation point x = pi/4
e_field = field(x)
print("Units: hbar = c = 1, length unit l")
print(f"charge e = {charge:.3f} 1/l")
print(f"E0 = {E_uniform:.3f} 1/l, E1 = {E_wave:.3f} 1/l")
print(f"ring length = {ring:.6f} l")
print(f"observation x = {x[i0]:.6f} l, t = {t_obs:.6f} l")
print(f"E at x = {e_field[i0]:.6f} 1/l")
print(f"sea orbitals per chirality = {len(q)}")
print(f"separations = {eps[0]:.6f} and {eps[1]:.6f} l")
print(f"vacuum correlator R, Im = {vac[1].imag:.6f} 1/l")
print(f"vacuum correlator L, Im = {vac[-1].imag:.6f} 1/l")
print(f"infinite-line 1/(2 pi eps) = {1/(2*np.pi*eps[0]):.6f} 1/l")

rho_pred = charge * E_wave / np.pi * np.sin(x) * (1 - np.cos(t_obs))
rho5_pred = charge / np.pi * (E_uniform * t_obs
                              + E_wave * np.cos(x) * np.sin(t_obs))
saved = {}
for gauge in ("temporal", "Coulomb"):
    right, left = evolve(1, gauge), evolve(-1, gauge)
    saved[gauge] = (right, left)
    phi, a = potentials(gauge, x, t_obs)
    a_rate = (potentials(gauge, x, t_obs + dt)[1]
              - potentials(gauge, x, t_obs - dt)[1]) / (2 * dt)
    assert max_abs(-d_x(phi) - a_rate - e_field) < 1e-4

    div_r = (right[:, :, 2] - right[:, :, 0]) / (2 * dt) + d_x(right[:, :, 1])
    div_l = (left[:, :, 2] - left[:, :, 0]) / (2 * dt) - d_x(left[:, :, 1])
    vector, axial = div_r + div_l, div_r - div_l
    predictions = {
        1: (np.zeros(n_grid), charge * e_field / np.pi),
        0: (charge / np.pi * d_x(a), -charge / np.pi * d_x(phi)),
    }
    print(f"--- {gauge} gauge, divergences at x in 1/l^2 ---")
    for with_line in (1, 0):
        v, w = extrapolate(vector[with_line]), extrapolate(axial[with_line])
        v_pred, w_pred = predictions[with_line]
        assert max_abs(v - v_pred) < 1e-3
        assert max_abs(w - w_pred) < 1e-3
        name = "with line" if with_line else "without line"
        # adding 0.0 after rounding avoids a printed minus zero
        row = [round(float(z[i0]), 4) + 0.0 for z in (v, v_pred, w, w_pred)]
        print(f"{name}: vector {row[0]:.4f} (formula {row[1]:.4f})")
        print(f"{name}: axial {row[2]:.4f} (formula {row[3]:.4f})")

    rho = extrapolate((right + left)[1, :, 1])
    rho5 = extrapolate((right - left)[1, :, 1])
    assert max_abs(rho - rho_pred) < 1e-3
    assert max_abs(rho5 - rho5_pred) < 1e-3
    # omitting the line leaves j0 alone and shifts j1 = j5^0 by e A / pi
    bare0 = extrapolate((right + left)[0, :, 1])
    bare1 = extrapolate((right - left)[0, :, 1])
    assert max_abs(bare0 - rho) < 1e-3
    assert max_abs(bare1 - rho5 - charge * a / np.pi) < 1e-3
    print(f"bare shift of j1 = {(bare1-rho5)[i0]:.4f} 1/l")
    print(f"e A/pi = {charge*a[i0]/np.pi:.4f} 1/l")

    if gauge == "temporal":
        errors = [max_abs(axial[1, i] - charge * e_field / np.pi)
                  for i in (0, 1)]
        final_error = max_abs(extrapolate(axial[1]) - charge * e_field / np.pi)
        rho_t, rho5_t = rho, rho5

# Gauge independence at finite separation, and its failure without the line.
differences = []
for with_line in (1, 0):
    differences.append(max(
        max_abs(saved["temporal"][c][with_line, 0, 1]
                - saved["Coulomb"][c][with_line, 0, 1]) for c in (0, 1)))
assert differences[0] < 1e-4
assert differences[1] > 1e-2

ratio = errors[1] / errors[0]
assert 3.5 < ratio < 4.5
axial_charge = float(np.sum(rho5_t) * dx)
charge_formula = charge * E_uniform * ring * t_obs / np.pi
assert abs(axial_charge - charge_formula) < 5e-3
assert abs(np.sum(rho_t) * dx) < 5e-3

print("--- densities with line and accuracy ---")
print(f"j0 at x = {rho_t[i0]:.4f} (formula {rho_pred[i0]:.4f}) 1/l")
print(f"j5^0 at x = {rho5_t[i0]:.4f} (formula {rho5_pred[i0]:.4f}) 1/l")
print(f"axial charge = {axial_charge:.4f} (formula {charge_formula:.4f})")
print(f"max gauge difference of J, with line = {differences[0]:.1e} 1/l")
print(f"max gauge difference of J, without line = {differences[1]:.4f} 1/l")
print(f"max axial error, larger separation = {errors[1]:.5f} 1/l^2")
print(f"max axial error, smaller separation = {errors[0]:.5f} 1/l^2")
print(f"error ratio on halving the separation = {ratio:.3f}")
print(f"max axial error, extrapolated = {final_error:.1e} 1/l^2")
print("PASS")
```

It prints:

```
Units: hbar = c = 1, length unit l
charge e = 0.800 1/l
E0 = 1.000 1/l, E1 = 0.600 1/l
ring length = 6.283185 l
observation x = 0.785398 l, t = 0.785398 l
E at x = 1.424264 1/l
sea orbitals per chirality = 326
separations = 0.196350 and 0.392699 l
vacuum correlator R, Im = 0.811873 1/l
vacuum correlator L, Im = -0.811873 1/l
infinite-line 1/(2 pi eps) = 0.810569 1/l
--- temporal gauge, divergences at x in 1/l^2 ---
with line: vector 0.0000 (formula 0.0000)
with line: axial 0.3626 (formula 0.3627)
without line: vector 0.0849 (formula 0.0849)
without line: axial 0.0000 (formula 0.0000)
bare shift of j1 = -0.2848 1/l
e A/pi = -0.2849 1/l
--- Coulomb gauge, divergences at x in 1/l^2 ---
with line: vector 0.0000 (formula 0.0000)
with line: axial 0.3626 (formula 0.3627)
without line: vector 0.0000 (formula 0.0000)
without line: axial 0.1080 (formula 0.1080)
bare shift of j1 = -0.2000 1/l
e A/pi = -0.2000 1/l
--- densities with line and accuracy ---
j0 at x = 0.0316 (formula 0.0316) 1/l
j5^0 at x = 0.2764 (formula 0.2764) 1/l
axial charge = 1.2566 (formula 1.2566)
max gauge difference of J, with line = 5.4e-07 1/l
max gauge difference of J, without line = 0.0600 1/l
max axial error, larger separation = 0.02741 1/l^2
max axial error, smaller separation = 0.00692 1/l^2
error ratio on halving the separation = 3.960
max axial error, extrapolated = 9.3e-05 1/l^2
PASS
```
